# Tracer correlation factor on the majority sublattice of an L1₂ crystal: a numerical check

```python
# Result under test: the tracer correlation factor of the majority atoms of an
# L1_2 crystal A3B, with the vacancy confined to the majority sublattice, is
#     f = (1 - alpha) (1 - beta) / (1 - alpha beta), about 0.689.
# Lengths are in half lattice parameters unless a unit is given.
# A majority site has two odd coordinates and one even; the even one is its axis.
# alpha, beta: mean next tracer displacement, per unit of vacancy offset,
#              perpendicular to and along the axis of the tracer's site.
# p, q: summed later displacements per unit of the last jump, along the axis
#       of the new site and along the axis of the old site.
import itertools
import numpy as np
from scipy import constants, sparse
from scipy.sparse.linalg import cg

ALL_JUMPS = [d for d in itertools.product((-1, 0, 1), repeat=3)
             if sum(abs(v) for v in d) == 2]


def jumps_from(axis):
    """The 8 jumps that keep an atom or vacancy on the majority sublattice."""
    return [d for d in ALL_JUMPS if d[axis] != 0]


def new_axis(axis, jump):
    return [i for i in range(3) if i != axis and jump[i] != 0][0]


def green_parts(x, y, z, s=1.0):
    """G_xx, G_yy and c_x c_y G_xy; x, y, z are squared cosines,
    s is the survival probability of the vacancy per jump."""
    dx, dy, dz = 1 + s * x / 2, 1 + s * y / 2, 1 + s * z / 2
    delta = 1 - s / 2 * (x / dx + y / dy + z / dz)
    gxx = 1 / dx + s / 2 * x / (dx**2 * delta)
    gyy = 1 / dy + s / 2 * y / (dy**2 * delta)
    return gxx, gyy, s / 2 * x * y / (dx * dy * delta)


def midpoint_moments(n, s):
    squared = np.cos((np.arange(n) + 0.5) * np.pi / (2 * n))**2
    x, y, z = np.meshgrid(squared, squared, squared, indexing="ij", sparse=True)
    gxx, gyy, mixed = green_parts(x, y, z, s)
    a = s / 2 * np.mean((1 - x) * z * gxx)
    b = s / 4 * np.mean((1 - z) * (x * gxx + y * gyy + 2 * mixed))
    return np.array([a, b])


def moments(n, s=1.0):
    """Weighted combination of two midpoint sums; the finer sum alone would do."""
    return (8 * midpoint_moments(2 * n, s) - midpoint_moments(n, s)) / 7


def factor(a, b):
    return (1 - a) * (1 - b) / (1 - a * b)


def fcc_midpoint(n):
    t = (np.arange(n) + 0.5) * np.pi / n
    x, y, z = np.meshgrid(t, t, t, indexing="ij", sparse=True)
    cx, cy, cz = np.cos(x), np.cos(y), np.cos(z)
    hop = (cx * cy + cy * cz + cz * cx) / 3
    return np.mean(np.sin(x)**2 * (cy + cz)**2 / (1 - hop)) / 6


def killed_walk(radius, majority_only):
    """Probability table (vacancy start u, next tracer displacement e) from a
    real-space walk absorbed at the tracer (a z-axis site) and at the box wall."""
    r = np.arange(-radius, radius + 1)
    grid = np.stack(np.meshgrid(r, r, r, indexing="ij"), axis=-1)
    odd = (grid + np.array([1, 1, 0])) % 2
    count = odd.sum(axis=-1)
    site = (count == 2) if majority_only else (count % 2 == 0)
    site[radius, radius, radius] = False
    index = -np.ones(site.shape, dtype=int)
    index[site] = np.arange(site.sum())
    padded = np.pad(index, 1, constant_values=-1)
    places = np.argwhere(site) + 1
    rows, cols = [], []
    for d in ALL_JUMPS:
        target = padded[tuple((places + np.array(d)).T)]
        keep = target >= 0
        rows.append(np.nonzero(keep)[0])
        cols.append(target[keep])
    rows, cols = np.concatenate(rows), np.concatenate(cols)
    exits = jumps_from(2) if majority_only else ALL_JUMPS
    size, coordination = int(site.sum()), len(exits)
    hop = sparse.csr_matrix((np.full(len(rows), 1 / coordination), (rows, cols)),
                            shape=(size, size))
    system = sparse.identity(size, format="csr") - hop
    where = {d: index[tuple(np.array(d) + radius)] for d in exits}
    table = {}
    for u in exits:
        source = np.zeros(size)
        source[where[u]] = 1.0
        visits = np.zeros(size)
        for _ in range(2):  # second pass refines the residual
            visits += cg(system, source - system @ visits, atol=0.0)[0]
        assert np.max(np.abs(source - system @ visits)) < 1e-7
        for e in exits:
            table[u, e] = visits[where[e]] / coordination
    return table


def later_displacement(transition, steps):
    return np.linalg.solve(np.eye(len(steps)) - transition, transition @ steps)


# --- Green matrix against inversion of a matrix built from explicit jumps
rng = np.random.default_rng(7)
for s in (1.0, 0.9):
    for _ in range(5):
        theta = rng.uniform(0.2, 1.4, 3)
        hopping = np.zeros((3, 3), dtype=complex)
        for b in range(3):
            for d in jumps_from(b):
                hopping[b, new_axis(b, d)] += np.exp(1j * theta @ np.array(d)) / 8
        inverse = np.linalg.inv(np.eye(3) - s * hopping)
        c = np.cos(theta)
        wanted = [inverse[0, 0], inverse[1, 1], c[0] * c[1] * inverse[0, 1]]
        assert np.allclose(green_parts(*c**2, s), wanted, atol=1e-10)

# --- derived formula
alpha, beta = moments(60)
assert np.max(np.abs(moments(40) - np.array([alpha, beta]))) < 5e-6
f = factor(alpha, beta)
p = -beta * (1 - alpha) / (1 - alpha * beta)
q = -alpha * (1 - beta) / (1 - alpha * beta)
mean_cosine = -(alpha + beta) / 2
f_cosine = (1 + mean_cosine) / (1 - mean_cosine)
assert abs(f - 0.689) < 5e-4

# --- killed walk for a z-axis tracer site, rotated to the other two site axes
# to fill the full 24-state tracer chain
# (the box wall shifts odd moments by the order of 1/radius^3, about 1e-4)
table = killed_walk(20, True)
start = (1, 0, 1)
walk_mean = sum(table[start, e] * np.array(e) for e in jumps_from(2))
assert np.allclose(walk_mean, [alpha, 0, beta], atol=5e-4)
states = [(b, d) for b in range(3) for d in jumps_from(b)]
number = {state: i for i, state in enumerate(states)}
chain = np.zeros((24, 24))
for (b, d), i in number.items():
    u = tuple(int(v) for v in np.roll([-v for v in d], 2 - b))
    for e in jumps_from(b):
        rolled = tuple(int(v) for v in np.roll(e, 2 - b))
        chain[i, number[new_axis(b, e), e]] = table[u, rolled]
steps = np.array([d for _, d in states], dtype=float)
later = later_displacement(chain, steps)
f_chain = 1 + 2 * np.mean(np.sum(steps * later, axis=1)) / 2
assert np.allclose(later[number[2, start]], [q, 0, p], atol=5e-4)
assert abs(f_chain - f) < 5e-4
assert abs(f_cosine - f) > 3 * abs(f_chain - f)  # mean-cosine formula fails

# --- fcc comparison by integral and by its own killed walk
alpha_fcc = (8 * fcc_midpoint(120) - fcc_midpoint(60)) / 7
f_fcc = (1 - alpha_fcc) / (1 + alpha_fcc)
fcc_table = killed_walk(16, False)
fcc_chain = np.array([[fcc_table[tuple(-v for v in d), e] for e in ALL_JUMPS]
                      for d in ALL_JUMPS])
fcc_steps = np.array(ALL_JUMPS, dtype=float)
fcc_later = later_displacement(fcc_chain, fcc_steps)
f_fcc_chain = 1 + np.mean(np.sum(fcc_steps * fcc_later, axis=1))
assert abs(f_fcc_chain - f_fcc) < 8e-4

# --- definition: squared tracer displacement per exchange, simulated encounters
walkers, vacancy_jumps = 150000, 250
jump_table = np.array([jumps_from(b) for b in range(3)])
axis_table = np.array([[new_axis(b, d) for d in jumps_from(b)] for b in range(3)])
origin = np.array([1, 1, 0])
vacancy = np.tile(origin, (walkers, 1))
tracer = np.tile(np.array([0, 1, 1]), (walkers, 1))
axis = np.full(walkers, 2)
exchanges = np.ones(walkers)
for _ in range(vacancy_jumps):
    choice = rng.integers(0, 8, walkers)
    moved = vacancy + jump_table[axis, choice]
    axis = axis_table[axis, choice]
    hit = ((moved[:, 0] == tracer[:, 0]) & (moved[:, 1] == tracer[:, 1])
           & (moved[:, 2] == tracer[:, 2]))
    tracer[hit] = vacancy[hit]
    exchanges[hit] += 1
    vacancy = moved
square = np.sum((tracer - origin)**2, axis=1)
f_sim = square.mean() / (2 * exchanges.mean())
f_err = (np.std(square - 2 * f_sim * exchanges)
         / (2 * exchanges.mean() * np.sqrt(walkers)))
assert abs(f_sim - f) < 4 * f_err + 5e-4  # noise plus cut-off of late returns
assert abs(f_sim - f_fcc) > 10 * f_err

# --- worked example: round inputs in the rough regime of Ni3Al
a_nm, temperature, hours = 0.36, 1200.0, 100.0
e_form, s_form, e_move, attempt = 1.6, 2.0, 1.2, 1e13
kT = constants.k * temperature / constants.e
c_vac = np.exp(s_form - e_form / kT)
rate = attempt * np.exp(-e_move / kT)
tracer_rate = 8 * c_vac * rate
jump_cm = a_nm * 1e-7 / np.sqrt(2)
diffusion = f * tracer_rate * jump_cm**2 / 6
diffusion_fcc = f_fcc * tracer_rate * jump_cm**2 / 6
length_um = 2 * np.sqrt(diffusion * hours * 3600) * 1e4

# --- size of neglected effects
extra_barrier, antisite_pair, mass_ratio, energy_error = 0.8, 1.0, 1.07, 0.1
leak_ratio = np.exp(-extra_barrier / kT)
leak = 4 * leak_ratio / (8 + 4 * leak_ratio)
f_leak = factor(*moments(60, 1 - leak))
antisite = np.exp(-antisite_pair / (2 * kT)) / np.sqrt(3)
near_antisite = 1 - (1 - antisite)**8
mass_change = 1 - 1 / np.sqrt(mass_ratio)
quantum = (constants.h * attempt / (constants.k * temperature))**2 / 24
energy_factor = np.exp(energy_error / kT)

print(f"alpha, perpendicular to site axis: {alpha:.5f}")
print(f"beta, along site axis: {beta:.5f}")
print(f"p, later sum along new site axis: {p:.5f}")
print(f"q, later sum along old site axis: {q:.5f}")
print(f"f, L1_2 majority sublattice: {f:.5f}")
print(f"f from immediate returns only (alpha=beta=1/8): {factor(1/8, 1/8):.4f}")
print(f"mean cosine of successive jumps: {mean_cosine:.5f}")
print(f"f from the mean-cosine formula (not valid here): {f_cosine:.5f}")
print(f"killed walk alpha, beta: {walk_mean[0]:.5f}, {walk_mean[2]:.5f}")
print(f"f from 24-state chain: {f_chain:.5f}")
print(f"f from simulated encounters: {f_sim:.4f} +- {f_err:.4f}")
print(f"simulated encounters: {walkers}, vacancy jumps in each: {vacancy_jumps}")
print(f"alpha of fcc: {alpha_fcc:.5f}")
print(f"f of fcc, integral: {f_fcc:.5f}")
print(f"f of fcc, killed walk: {f_fcc_chain:.5f}")
print(f"input lattice parameter: {a_nm:.2f} nm")
print(f"input temperature: {temperature:.0f} K")
print(f"input vacancy formation energy: {e_form:.1f} eV")
print(f"input vacancy formation entropy: {s_form:.1f} k_B")
print(f"input migration energy: {e_move:.1f} eV")
print(f"input attempt frequency: {attempt:.1e} 1/s")
print(f"input anneal time: {hours:.0f} h")
print(f"thermal energy kT: {kT:.4f} eV")
print(f"jump length: {jump_cm * 1e7:.4f} nm")
print(f"vacancy fraction of majority sites: {c_vac:.3e}")
print(f"exchange rate per neighbour: {rate:.3e} 1/s")
print(f"tracer jump rate: {tracer_rate:.2f} 1/s")
print(f"tracer diffusivity: {diffusion:.3e} cm2/s = {diffusion * 1e-4:.3e} m2/s")
print(f"diffusivity if fcc f were used: {diffusion_fcc:.3e} cm2/s")
print(f"overestimate from fcc f: {100 * (f_fcc / f - 1):.1f} %")
print(f"diffusion length 2 sqrt(D t): {length_um:.2f} um")
print(f"input extra barrier to minority sublattice: {extra_barrier:.1f} eV")
print(f"leak probability per vacancy jump: {leak:.2e}")
print(f"change of f if each leak loses the vacancy: {f_leak - f:.1e}")
print(f"input antisite pair energy: {antisite_pair:.1f} eV")
print(f"antisite fraction of majority sites: {100 * antisite:.2f} %")
print(f"chance of a minority atom on a majority site beside the tracer: {100 * near_antisite:.1f} %")
print(f"input tracer mass / host mass: {mass_ratio:.2f}")
print(f"jump-rate reduction by tracer mass, at most: {100 * mass_change:.1f} %")
print(f"quantum correction to jump rate: {100 * quantum:.2f} %")
print(f"input activation energy uncertainty: {energy_error:.1f} eV")
print(f"resulting factor in diffusivity: {energy_factor:.2f}")
print("done: every assertion held")
```

Printed output:

```
alpha, perpendicular to site axis: 0.14966
beta, along site axis: 0.21602
p, later sum along new site axis: -0.18983
q, later sum along old site axis: -0.12125
f, L1_2 majority sublattice: 0.68892
f from immediate returns only (alpha=beta=1/8): 0.7778
mean cosine of successive jumps: -0.18284
f from the mean-cosine formula (not valid here): 0.69084
killed walk alpha, beta: 0.14964, 0.21598
f from 24-state chain: 0.68897
f from simulated encounters: 0.6882 +- 0.0014
simulated encounters: 150000, vacancy jumps in each: 250
alpha of fcc: 0.12268
f of fcc, integral: 0.78145
f of fcc, killed walk: 0.78152
input lattice parameter: 0.36 nm
input temperature: 1200 K
input vacancy formation energy: 1.6 eV
input vacancy formation entropy: 2.0 k_B
input migration energy: 1.2 eV
input attempt frequency: 1.0e+13 1/s
input anneal time: 100 h
thermal energy kT: 0.1034 eV
jump length: 0.2546 nm
vacancy fraction of majority sites: 1.409e-06
exchange rate per neighbour: 9.125e+07 1/s
tracer jump rate: 1028.48 1/s
tracer diffusivity: 7.652e-14 cm2/s = 7.652e-18 m2/s
diffusivity if fcc f were used: 8.680e-14 cm2/s
overestimate from fcc f: 13.4 %
diffusion length 2 sqrt(D t): 3.32 um
input extra barrier to minority sublattice: 0.8 eV
leak probability per vacancy jump: 2.18e-04
change of f if each leak loses the vacancy: 1.6e-04
input antisite pair energy: 1.0 eV
antisite fraction of majority sites: 0.46 %
chance of a minority atom on a majority site beside the tracer: 3.6 %
input tracer mass / host mass: 1.07
jump-rate reduction by tracer mass, at most: 3.3 %
quantum correction to jump rate: 0.67 %
input activation energy uncertainty: 0.1 eV
resulting factor in diffusivity: 2.63
done: every assertion held
```
